# Sublattice imbalance and spin in Clar's goblet

## The model and the claim

Place the carbon sites of Clar's goblet in six horizontal chains, $k=1,\dots,6$, at integer positions $x$. Chains 1, 2, 5 and 6 have $|x|\le3$; chains 3 and 4 have $|x|\le2$. Neighbours within a chain are bonded, and a vertical bond joins $(x,k)$ to $(x,k+1)$ when $x+k$ is even and both sites exist. This gives hexagon rows of 3, 2, 1, 2 and 3.

Sites with even $x+k$ form sublattice A, the others B. Every bond joins A to B, and $N_A=N_B=$ 19. The inversion $(x,k)\to(-x,7-k)$ preserves the bonds and swaps A with B.

With one orbital per site and $t,U>0$,

$$H=-t\sum_{\langle ij\rangle\sigma}(c^\dagger_{i\sigma}c_{j\sigma}+\text{h.c.})+U\sum_i n_{i\uparrow}n_{i\downarrow}.$$

Half filling means $N=N_A+N_B$ electrons. Label the sublattices so that $N_A\ge N_B$, and set $\varepsilon_i=+1$ on A, $-1$ on B.

**Claim.** On a finite connected bipartite lattice:

- the hopping matrix has at least $N_A-N_B$ zero modes;
- the half-filled ground state has $S=(N_A-N_B)/2$ and is unique up to its $2S+1$ spin orientations.

The goblet has two zero modes and $S=0$.

**Pause.** Two electrons in two zero modes could form a triplet. Which part of the claim forbids it? *The second: it fixes $S$ by the imbalance, not by the number of zero modes.*

## Notation for both routes

Describe down spins by holes, $d_i^\dagger=\varepsilon_i c_{i\downarrow}$. The sign $\varepsilon_i\varepsilon_j=-1$ on each bond gives holes the same hopping as up electrons. With $n$ up electrons there are also $n$ holes, so a state is a square matrix $W_{\alpha\beta}$, where $\alpha$ and $\beta$ list the sites of the up electrons and of the holes. Then

$$HW=KW+WK-U\sum_i n_iWn_i+nU\,W. \tag{1}$$

Here $K$ and $n_i$ are the real symmetric $n$-particle matrices of hopping and site occupation. The inner product is $\langle X,W\rangle=\mathrm{Tr}\,X^\dagger W$. Equation (1) maps $W^\dagger$ to $(HW)^\dagger$, so Hermitian matrices span the ground space.

Let $|\Downarrow\rangle$ have one down electron on each site, and let $S_i^+=c^\dagger_{i\uparrow}c_{i\downarrow}$. Up to one sign common to all $\alpha$, the diagonal basis states are

$$|\alpha,\alpha\rangle=\prod_{i\in\alpha}\varepsilon_iS_i^+|\Downarrow\rangle. \tag{2}$$

Take $n=N/2$ for even $N$ and $(N+1)/2$ for odd $N$. This sector has $S_z=0$ or $1/2$ and contains a member of every spin multiplet.

## Route 1: counting and energy minimisation

**Zero modes.** A zero mode on A has $N_A$ amplitudes and obeys $N_B$ linear equations, one per B site. At least $N_A-N_B$ independent solutions remain.

**Pause.** For the goblet this bound is zero. Can you find a subset of sites that gives more? *Take the lower half, $k\ge4$. Its ten A sites are bonded to nine B sites, all in that half, so one A mode exists. Inversion supplies a B mode in the upper half.* There are at least two zero modes.

**A positive ground state.** Let $W$ be a normalised Hermitian ground state with eigenvalues $w_a$. Its energy is

$$E=2\,\mathrm{Tr}\,KW^2-U\sum_{i,a,b}w_aw_b|(n_i)_{ab}|^2+nU.$$

**Pause.** What happens if each $w_a$ becomes $|w_a|$? *The first term is unchanged and the second cannot rise.* Hence $|W|$ is also a ground state.

**No kernel.** Let $R\ge0$ be a nonzero ground-state matrix with $Rv=0$. Equation (1) between $v^\dagger$ and $v$ gives $\sum_i v^\dagger n_iRn_iv=0$, so $Rn_iv=0$ for every $i$. Equation (1) applied to $v$ then gives $RKv=0$. The kernel is therefore invariant under all $n_i$ and $K$. Invariance under the $n_i$ makes it a span of configurations; on a connected lattice, hops link all configurations. Since $R\ne0$, the kernel is empty and $R>0$.

**Uniqueness.** The matrix $|W|-W\ge0$ is zero or a ground state. If $W$ has a positive eigenvalue, $|W|-W$ is singular and must vanish. So each Hermitian ground state is positive or negative definite. Two independent ones would have a singular nonzero combination, a contradiction.

**Spin.** Pair every B site $b$ with a different A site $a$, bonded or not, and define

$$\Phi=\prod_{(a,b)}(S_a^+-S_b^+)\Big(\sum_{a'\,\text{unpaired}}S_{a'}^+\Big)^{n-N_B}|\Downarrow\rangle.$$

Each pair is a singlet, and the unpaired sites have maximal spin, so $\Phi$ has spin $(N_A-N_B)/2$.

**Pause.** What signs does $\Phi$ have in basis (2)? *All its nonzero coefficients are positive.* Its matrix $W_\Phi$ is diagonal, nonzero and non-negative. With $R>0$ the ground state, $\mathrm{Tr}\,W_\Phi R>0$. The unique ground state has definite spin, so it shares the spin of $\Phi$: $S=(N_A-N_B)/2$, and $S=0$ for the goblet.

## Route 2: chiral trace, imaginary time and strong coupling

**Zero modes.** Let $\Gamma=\mathrm{diag}(\varepsilon_i)$. It anticommutes with the one-electron hopping matrix, so it maps a state of energy $E\ne0$ to an orthogonal state of energy $-E$. Such states add nothing to $\mathrm{Tr}\,\Gamma$. With $z_A$ and $z_B$ zero modes on the two sublattices,

$$z_A-z_B=N_A-N_B.$$

Thus $z_A+z_B\ge N_A-N_B$. To find $z_A$ for the goblet, solve downwards from chain 1, with missing sites counted as zero:

$$\psi(x-1,k)+\psi(x+1,k)+\psi(x,k-1)=0\quad\text{at each B site }(x,k).$$

- Chain 1 has amplitudes $(a,-a,a,-a)$. The alternating sum of the chain-2 equations gives $4a=0$, and chains 1 to 3 vanish.
- Chains 4 and 5 each introduce one free amplitude. The alternating sum for chain 6 imposes one constraint.

One mode remains, with A amplitudes $(2,-2,2)$, $(-3,1,1,-3)$ and $(3,-4,3)$ on chains 4, 5 and 6.

**Pause.** What is $z_B$? *Since $N_A=N_B$, it is also one.* The goblet has exactly two zero modes, in opposite halves. Its nearest nonzero levels lie at $\pm$0.386 $t$.

The same count serves an $[n]$triangulene, whose chains have $3,5,\dots,2n+1$ and a final $2n+1$ sites. The first $n$ chains give $n$ free amplitudes and the last gives one constraint, which an alternating pattern on chain $n$ violates. Hence $z_A=n-1$. The first $n$ chains have one extra A site each and the last has one extra B site, so $N_A-N_B=n-1$ and $z_B=0$.

**No level crossing.** Expand $e^{-\beta H}$ in powers of $U$, omitting the constant $nU$. Each term has the form $AWA^T$ with a positive weight, where

$$A=e^{-s_0K}n_{i_1}e^{-s_1K}\cdots n_{i_m}e^{-s_mK},\qquad \sum_j s_j=\beta.$$

For nonzero $X,W\ge0$, each term contributes $\mathrm{Tr}\,XAWA^T\ge0$ to $\langle X,e^{-\beta H}W\rangle$. To find a positive one, choose configurations $\alpha,\gamma$ with $X^{1/2}e^{-\beta K/2}|\alpha\rangle\ne0$ and $\langle\gamma|e^{-\beta K/2}W^{1/2}\ne0$. Join them by single hops. Products of $n_i$ project onto each configuration on the path, and $e^{-sK}$ links successive ones for small $s>0$. By continuity a finite range of times contributes, so $\langle X,e^{-\beta H}W\rangle>0$.

Write a Hermitian ground state as $W=P-Q$, with $P,Q\ge0$ its positive and negative parts. If both were nonzero,

$$\langle |W|,e^{-\beta H}|W|\rangle-\langle W,e^{-\beta H}W\rangle=4\langle P,e^{-\beta H}Q\rangle>0,$$

although $W$ already maximises this expectation value at fixed norm. So $W$ has one sign. Two orthogonal ground states of one sign would contradict the strict positivity, so the ground state is unique for every $U>0$. Its discrete spin cannot change as $U$ varies continuously.

**The spin at large $U$.** Second-order perturbation theory in $t/U$ gives

$$H_{\rm eff}=J\sum_{\langle ij\rangle}\left(\mathbf S_i\cdot\mathbf S_j-\tfrac14\right),\qquad J=\frac{4t^2}{U}.$$

**Pause.** What sign does a spin exchange have in basis (2)? *It moves an up spin between sublattices, so its matrix element is $-J/2$.* Exchanges connect all configurations, and the Perron–Frobenius theorem gives a unique ground state with positive coefficients.

The comparison Hamiltonian $\mathbf S_A\cdot\mathbf S_B$, built from the total sublattice spins, has the same sign pattern. Its energy is

$$\tfrac12[S(S+1)-j_A(j_A+1)-j_B(j_B+1)].$$

For given $j_A,j_B$ the minimum is at $S=|j_A-j_B|$, with value $-j_<(j_>+1)$, where $j_<$ and $j_>$ are the smaller and larger spin. This is lowest at $j_A=N_A/2$ and $j_B=N_B/2$. Two positive vectors overlap, so both ground states have $S=(N_A-N_B)/2$. Continuity carries this to every $U>0$, and the goblet again has $S=0$.

**Test yourself.** Bond two centres together and attach two leaves to each. Predict the zero modes and the spin. *Opposite amplitudes on either leaf pair give two zero modes. Each sublattice has three sites, so $S=0$.* In $H_{\rm eff}$ the singlet lies 0.101 $J$ below the next level.

## What each route assumes

Both spin proofs assume a finite connected bipartite lattice, real hopping between sublattices, half filling and the same $U>0$ on every site. They share the hole notation. The zero-mode counts use the hopping matrix alone and need neither half filling nor $U$.

- **Route 1** uses linear counting, the variational principle and a singlet-pair reference state. It works at each fixed $U>0$ and takes no limit.
- **Route 2** uses chiral symmetry, the imaginary-time expansion and continuity in $U$. It also assumes the second-order Hamiltonian at the large-$U$ end, where the spin is read off.